\section*{Why Quantum Wires Fall Short of the Hicks–Dresselhaus Gain}

\section{A gain of two that becomes a loss}

Take a semiconductor with electron mass $m=0.043\,m_e$ at 300 K and cut it into square wires 8 nm wide. If the wires could be packed side by side and still act as separate one-dimensional conductors, with the same constant mean free path as the bulk, their power factor per cross-section would be 2.10 times that of the bulk. Put 5 nm barriers between them, as is needed to keep them separate, and the factor becomes 0.79. The wires themselves have not changed.

The Hicks–Dresselhaus argument says that the power factor of a wire, per unit of its own cross-section, grows as $1/a^2$ when the width $a$ shrinks. Three questions decide how much of this survives: how much better one mode becomes in a wire, how many modes fit into a given area, and how far an electron travels in each mode. Heat flow in the barriers then decides what happens to $ZT$.

\section{Power factor per active mode}

Consider linear response in a conductor of length $L$ much longer than the backscattering mean free path $\Lambda$, and assume that inelastic processes destroy the electron's phase between successive backscattering events. Each mode then transmits with probability $\Lambda/L$. Without this loss of phase, interference would localise the electrons in a single-mode wire and the transmission would fall exponentially with $L$; the assumption is kept below, also where the momentum relaxation itself is elastic. Let $M(E)$ be the number of modes, without spin. The electron current from left to right is
\begin{equation}
J=\frac{2}{h}\int M\frac{\Lambda}{L}\,(f_L-f_R)\,dE,\qquad
f_L-f_R=-\frac{\partial f}{\partial E}\left[\Delta\mu+\frac{E-\mu}{T}\Delta T\right],
\end{equation}
where $\Delta$ means left minus right. Measure energy from the band edge, $\varepsilon=(E-E_c)/kT$ and $\eta=(\mu-E_c)/kT$, and define
\begin{equation}
L_j=\int M\,(\varepsilon-\eta)^j\,w\,d\varepsilon,\qquad w=-\frac{df}{d\varepsilon}.
\end{equation}
For constant $\Lambda$ this gives $J=(2\Lambda/hL)\,(L_0\Delta\mu+k\Delta T\,L_1)$. With $I=-eJ$ and $\Delta\mu=-e\Delta V$, the conductance is $G=G_0(\Lambda/L)L_0$, where $G_0=2e^2/h$. At zero current $\Delta V/\Delta T=(k/e)L_1/L_0$. The Seebeck coefficient is $S=-\Delta V/\Delta T$, which is negative for electrons; let $s=L_1/L_0$ be its magnitude in units of $k/e=86.2\ \mu$V/K. Then
\begin{equation}
GS^2=G_0\frac{\Lambda}{L}\left(\frac{k}{e}\right)^2P,\qquad P=\frac{L_1^2}{L_0}=L_0\,s^2 .
\end{equation}

Since $\int w\,d\varepsilon=1$ over all energies, $L_0$ is the number of thermally active modes. The power factor per active mode is therefore proportional to $s^2$ alone. At equal Seebeck coefficient no dimension is better than another. A difference appears when each conductor is doped to its own maximum of $P$. For a parabolic band in $d$ dimensions $M\propto\varepsilon^{(d-1)/2}$, and with unit prefactor the maxima are

\begin{center}
\begin{tabular}{cccc}
$d$ & $\eta$ & $P$ & $s$\\
1 & $-1.145$ & 1.265 & 2.289\\
2 & $-0.366$ & 1.966 & 2.163\\
3 & $0.668$ & 4.060 & 1.937
\end{tabular}
\end{center}

The ratio of $s^2$ between one and three dimensions is 1.40, and between one and two it is 1.12. This is the whole benefit per active mode at constant $\Lambda$.

\subsection{No channel does better than a step}

One might hope that a sharper $M(E)$ would raise the figure. It cannot, if a channel can be at most fully open, $0\le M\le1$, and $\Lambda$ is constant. For any number $c$, the inequality $(L_1-cL_0)^2\ge0$ gives
\begin{equation}
\frac{L_1^2}{L_0}\ \ge\ 2cL_1-c^2L_0=\int M\,(2cx-c^2)\,w\,d\varepsilon,\qquad x=\varepsilon-\eta .
\end{equation}
Let $M^*$ be a best profile and set $c$ equal to its $s$; the two sides are then equal for $M^*$. If another profile made the right side larger, its $P$ would exceed the maximum. So $M^*$ also maximises the integral on the right. For $c>0$ this means $M^*=1$ where $x>c/2$ and zero below: a step at $x_0=s/2$. Negative $c$ gives the mirror image for holes.

For a step, $L_0=1/(1+e^{x_0})$ and, after one integration by parts, $L_1=x_0L_0+\ln(1+e^{-x_0})$. The condition $s=2x_0$ becomes
\begin{equation}
x_0=(1+e^{x_0})\ln(1+e^{-x_0}).
\end{equation}
With $y=e^{x_0}$ the right side has the derivative $\ln(1+1/y)-1/y<0$ with respect to $y$, so it falls while the left side rises, and there is one solution. It is $x_0=1.145$, the one-dimensional optimum in the table. A free numerical optimisation of $M$, divided into energy cells of width $0.2\,kT$, reached 0.997 of the step value. A single wire subband is thus already the best channel under these conditions, and a larger gain must come from more channels or longer mean free paths.

\section{How many modes fit into the area}

In bulk, the modes at energy $E$ are the transverse wavevectors inside a circle of radius $k_E=\sqrt{2mE}/\hbar$. Their number per area is
\begin{equation}
\frac{\pi k_E^2}{4\pi^2}=\frac{mE}{2\pi\hbar^2}=\frac{\varepsilon}{\lambda^2},\qquad
\lambda=\frac{h}{\sqrt{2\pi mkT}} .
\end{equation}
An array of single-subband wires with barrier thickness $b$ and pitch $p=a+b$ has $1/p^2$ modes per area. At equal and constant $\Lambda$, with both conductors at their optimum doping, the ratio of power factors is
\begin{equation}
g=\frac{P_1}{P_3}\left(\frac{\lambda}{p}\right)^2=0.312\left(\frac{\lambda}{p}\right)^2 .
\label{eq:gain}
\end{equation}

For the example $\lambda=20.75$ nm. Packed wires give $0.3116\,(20.75/8)^2=2.10$; with $p=13$ nm the result is $0.3116\,(20.75/13)^2=0.79$. The quotient of the two is the fill factor $F=(8/13)^2=0.379$. Dividing 0.79 by the per-mode benefit 1.40 shows that the array has 0.57 times as many active modes as the bulk. The improvement of 40\% per mode does not make up for that.

Break-even lies at $p=\lambda\sqrt{P_1/P_3}=11.6$ nm. Because $\lambda\propto T^{-1/2}$, it shrinks to 8.2 nm at 600 K. A light mass makes $\lambda$ large and relaxes the demand on pitch, but it does so because the bulk it is compared with has few modes.

\subsection{Wider wires}

Widening the wires admits more subbands. With hard walls the transverse energies are
\begin{equation}
\frac{E_{nl}}{kT}=\frac{\pi^2\hbar^2(n^2+l^2)}{2ma^2kT}=\frac{\pi}{4}\left(\frac{\lambda}{a}\right)^2(n^2+l^2),
\end{equation}
since $\hbar^2/(mkT)=\lambda^2/2\pi$. The open modes are the points with positive integers $n,l$ inside a circle of radius $R=(a/\lambda)\sqrt{4\varepsilon/\pi}$, with $\varepsilon$ measured here from the bulk edge. The full circle holds about $\pi R^2$ points, of which about $4R$ lie on the axes and are not allowed, so one quadrant holds $N\simeq\pi R^2/4-R$. Per area,
\begin{equation}
\frac{N}{a^2}\simeq\frac{1}{\lambda^2}\left[\varepsilon-\frac{\lambda}{a}\sqrt{\frac{4\varepsilon}{\pi}}\right].
\end{equation}
The walls remove modes, and the deficit decays only as $1/a$. Even with no barrier area at all, the summed subbands give a gain of 1.25 at $a=0.5\lambda$, a minimum of 0.64 near $a=0.85\lambda$, 0.90 at $4\lambda$ and 0.97 at $12\lambda$. At $12\lambda$ the surface-corrected count agrees with the direct sum within 1\%. Wires of moderate width are thus worse than bulk in this model.

\section{Why the barriers cannot simply be thinned}

Electrons tunnel through thin barriers, and each wire level spreads into a transverse miniband. When its width exceeds $kT=25.9$ meV, the modes no longer open together, and the step in $M$ becomes a ramp like that of a bulk conductor. The table compares Eq.~(\ref{eq:gain}) with a sum over the full two-dimensional superlattice spectrum, for $a=8$ nm, a barrier height of 0.5 eV, equal masses in wire and barrier, and constant $\Lambda$.

\begin{center}
\begin{tabular}{cccc}
$b$ (nm) & miniband (meV) & isolated & full\\
1 & 138 & 1.66 & 1.13\\
2 & 71 & 1.34 & 1.18\\
3 & 37 & 1.11 & 1.08\\
5 & 9.8 & 0.79 & 0.80
\end{tabular}
\end{center}

Thick barriers dilute the modes; thin ones undo the confinement. In the limit of no barrier potential the same calculation returns the bulk, with a gain of one to within 1.5\%. Between the extremes there is a modest net gain, 18\% at $b=2$ nm.

A scan over $a=4$ to 10 nm and $b=1$ to 6 nm found its highest value, 1.56, at $a=b=4$ nm. The packed estimate for that width is 8.4. The point lies at the lower edge of the range in $a$, so it is not an established optimum. Its miniband also begins 0.30 eV above the band edge of the wire material, where a parabolic band with equal masses is a crude model. Nor are these wires isolated: their miniband is 105 meV wide, about $4kT$. A count makes the gain plausible. A filled miniband offers one mode per cell, or $(20.75/8)^2=6.73$ in units of $1/\lambda^2$, whereas bulk has $105/25.9=4.05$ at the same height above the edge. If no second miniband overlaps, the array has 1.7 times as many modes there. The structure then acts as a three-dimensional conductor with more modes in this energy range than the bulk, rather than as a set of one-dimensional ones.

\section{The mean free path also shrinks}

So far $\Lambda$ was the same constant in wire and bulk. Suppose instead that electrons scatter elastically from a short-range random potential with $\langle U(\mathbf r)U(\mathbf r')\rangle=C\,\delta(\mathbf r-\mathbf r')$, the usual model of alloy disorder. In lowest order the rate follows the density of final states.

Let $g_3$ be the bulk density of states per spin and volume, and $g_1$ that of the wire per spin and length. In the wire the potential is averaged over the transverse ground state $\psi$, which replaces $C$ by $C/A$:
\begin{equation}
\frac1{\tau_3}=\frac{2\pi}{\hbar}Cg_3,\qquad
\frac1{\tau_1}=\frac{2\pi}{\hbar}\frac{C}{A}\,g_1,\qquad
\frac1A=\int|\psi|^4\,dx\,dy .
\end{equation}
Scattering is equally likely into all directions, so the mean velocity after a collision is zero and these are also the momentum relaxation rates. Conductivity is governed by density of states per volume times $v_z^2\tau$. Let $E$ be the energy above the respective edge. In bulk the mean of $v_z^2$ is $2E/3m$; in the wire it is $2E/m$, and the density per volume is $g_1/p^2$. Hence
\begin{align}
\Sigma_3&=g_3\,\frac{2E}{3m}\,\frac{\hbar}{2\pi Cg_3}=\frac{\hbar E}{3\pi mC},\\
\Sigma_1&=\frac{g_1}{p^2}\,\frac{2E}{m}\,\frac{\hbar A}{2\pi Cg_1}=\frac{\hbar EA}{\pi mCp^2}.
\end{align}
The densities of states cancel. Both functions rise linearly with $E$, so both conductors have the same Seebeck coefficient at the same $\eta$ and the same optimum. The 40\% advantage is gone. What remains is
\begin{equation}
g_{\rm sr}=\frac{\Sigma_1}{\Sigma_3}=\frac{3A}{p^2}.
\end{equation}

In terms of mean free paths, $\Sigma$ is $M\Lambda/h$ per area, so $\Lambda_1/p^2=(3A/p^2)\,\varepsilon\Lambda_3/\lambda^2$, or $\Lambda_1/\Lambda_3=3A\varepsilon/\lambda^2$. The growth of $\Lambda_1$ with energy was tested on exact reflection from chains of 200 weak random scatterers: at two wavenumbers differing by a factor of two, the mean reflection agreed with $\Lambda_1\propto E$ within 5\%.

For hard walls $\int_0^a(2/a)^2\sin^4(\pi x/a)\,dx=3/(2a)$, so $A=4a^2/9$ and $g_{\rm sr}=\tfrac43(a/p)^2$. Shrinking $a$ at fixed $a/p$ gives no gain: the mode density rises as $1/a^2$ and the mean free path falls as $a^2$. Packed wires stop at $4/3$, and a barrier thicker than $0.155\,a$ uses that up. These statements hold while only the lowest subband is active, for $a$ below about $0.5\lambda$. In wider wires electrons also scatter into higher subbands, and the packed gain falls to about 0.8 for $a$ between $\lambda$ and $2\lambda$.

In the example the walls are soft and the wave spreads into the barriers. Its participation area is 58 nm$^2$, against $4\times64/9=28$ nm$^2$ for hard walls. This gives $3\times58.4/169=1.04$, slightly above break-even, if the barrier scatters with the same strength $C$. The figure counts the lowest subband only; including the higher ones lowers it to about 1.02. At $\varepsilon=1$ the mean free path is 0.41 of the bulk value. The scattering law thus moves the result from 0.79 to 1.04, and neither figure is near the packed estimate of 2.10.

A constant relaxation time is a third case. Then $\Lambda$ is $2v\tau$ in the wire and $\tfrac43v\tau$ in bulk, with $v\propto\sqrt\varepsilon$. The functions to be optimised become $\varepsilon^{1/2}$ and $\varepsilon^{3/2}$, and the gain is $\tfrac32(P_{1/2}/P_{3/2})(\lambda/p)^2$, with the exponents as subscripts. The ratio of $s^2$ rises to 2.06, yet the array gain is 0.70. A larger advantage in Seebeck coefficient does not ensure a larger power factor.

\section{Barriers that carry heat}

Along the wires, wire and barrier feel the same temperature gradient, so their lattice heat currents add:
\begin{equation}
\kappa=F\kappa_w+(1-F)\kappa_b .
\end{equation}
Let $\Pi_w$ be the power factor and $\kappa_{e,w}$ the electronic heat conductivity of a wire, per unit of its own area. Both are diluted by $F$. Dividing numerator and denominator by $F$,
\begin{equation}
ZT=\frac{F\,\Pi_wT}{F(\kappa_w+\kappa_{e,w})+(1-F)\kappa_b}
=\frac{\Pi_wT}{\kappa_w+\kappa_{e,w}+\dfrac{1-F}{F}\,\kappa_b}.
\end{equation}
If the barriers carried no heat, $F$ would drop out. Dilution multiplies the power per area by $F$ but by itself leaves $ZT$ alone; the loss in $ZT$ comes from the last term, a thermal shunt.

With $\kappa_w=5$ and $\kappa_b=3$ W/(m\,K), the shunt is $(0.621/0.379)\times3=4.9$ W/(m\,K), nearly as large as the lattice conductivity of the wire itself. For constant $\Lambda=150$ nm, and $ZT$ maximised over doping in each case, the values are 0.048 for bulk, 0.100 for wires without a shunt and 0.051 for the real array. The array ends 7\% above bulk although its power factor is 21\% lower, because the barrier material was taken to conduct less heat: $\kappa$ is 3.76 instead of 5 W/(m\,K). That is a benefit of the second material, not of one-dimensional electrons. With short-range scattering the array reaches 0.065, mainly for the same reason; its power factor, 4\% above bulk, adds a little.

\section{Reading the numbers for real wires}

The parameters are rough values in the regime of InGaAs wires in InAlAs. The chosen $\Lambda$ corresponds to a nondegenerate bulk mobility of about 7500 cm$^2$/Vs, plausible for moderately doped material. Several neglected effects can be sized. In the parabolic model the next subband lies 228 meV up, nearly $9kT$, and hardly matters. Nonparabolicity, in a two-band estimate with a 0.74 eV gap, raises the bulk power factor by about 17\% through extra modes. It also brings the next wire subband down to roughly 160 to 180 meV, or 6 to $7kT$, which adds only 2 to 4\% to the wire's power factor. Together these lower 0.79 to about 0.7. The short-range figure of 1.04 falls to about 0.8, mainly because electrons at the raised wire level are some 30\% heavier, so the array then no longer breaks even. A heavier barrier mass of $0.075\,m_e$ cuts the miniband at $b=5$ nm from 9.8 to 3.2 meV, so real barriers could be somewhat thinner than the equal-mass table suggests. A wire 0.3 nm wider has its level 8 meV lower, a third of $kT$, so width variations blur the step. Minority carriers are negligible at 300 K.

The assumption that real wires break most directly is that of an undisturbed mean free path. Rough interfaces add scattering that the bulk lacks, and at constant $\Lambda$ the gain is proportional to $\Lambda_1/\Lambda_3$: halving the wire's mean free path turns 0.79 into 0.40. Polar optical phonons, important in this material at room temperature, are inelastic and fit none of the three scattering laws used here.

For a single isotropic valley and transport along the wires, the following rules result.
\begin{itemize}
\item Compare power factors per total area, barriers included. At equal constant $\Lambda$, isolated wires need a pitch below about $0.56\lambda$ to beat bulk.
\item If the wires are meant to act as isolated conductors, choose the barrier so that the miniband width stays below $kT$. High or heavy barriers allow a smaller $b$ at the same isolation.
\item Keep $(1-F)\kappa_b/F$ well below $\kappa_w$. In the example at constant $\Lambda$, barriers that carried no heat would raise $ZT$ from 0.051 to 0.100.
\item Measure or compute the mean free path in the wire itself. Under short-range scattering with hard walls, narrowing the wire at fixed $a/p$ helps only between about $a=1.5\lambda$ and $0.5\lambda$. In wider wires it lowers the gain somewhat, and below $0.5\lambda$, where only one subband is active, it brings nothing more. With finite barriers the wave spreads into them and the gain does rise: in the parabolic model with the barrier used here and $a/p=8/13$, the single-subband value $3A/p^2$ goes from 0.78 at $a=12$ nm to 1.04 at 8 nm. At 12 nm the next subband is only $4.6kT$ up, and with the higher subbands included the gains are about 0.63 and 1.02.
\item Account separately for any drop in $\kappa_w$ from phonon scattering at interfaces. It was held fixed here and may well be the larger benefit, but it does not depend on electron confinement.
\end{itemize}
The numerical output below lists the inputs and the main results.

\section*{Table of computed values}
\begin{verbatim}
Inputs: T 300 K, kT 25.85 meV, mass 0.043 m_e
Inputs: barrier 0.5 eV, gap 0.74 eV, a 8.0 nm, b 5.0 nm
Inputs: mfp 150.0 nm, kappa wire 5.0, barrier 3.0 W/(m K)
Thermal wavelength lam: 20.75 nm
Bulk mobility implied, nondegenerate: 7527 cm2/Vs
1D optimum: eta -1.145, P 1.2654, S 2.2891 k/e = 197.3 uV/K
2D optimum: eta -0.366, P 1.9662, S 2.1630 k/e = 186.4 uV/K
3D optimum: eta 0.668, P 4.0603, S 1.9372 k/e = 166.9 uV/K
Per active mode, 1D/3D: 1.396
Per active mode, 1D/2D: 1.120
Best free channel shape / 1D step: 0.9972
P1/P3: 0.3116
Break-even pitch: 11.59 nm
Break-even pitch at 600 K: 8.19 nm
Constant tau: per-mode S^2 ratio 1D/3D 2.059
Constant tau: array gain 0.698
Hard-wall packed gain at a/lam 0.5: 1.249
Hard-wall packed gain at a/lam 1.0: 0.672
Hard-wall packed gain at a/lam 2.0: 0.812
Hard-wall packed gain at a/lam 4.0: 0.899
Hard-wall packed gain at a/lam 12.0: 0.965
Lowest hard-wall gain: 0.635 at a/lam 0.85
Fill factor: 0.3787
Gain, packed without barriers: 2.097
Gain, isolated wires with barriers: 0.794
Gain, full superlattice: 0.798
a 8 nm, b 1.0 nm: miniband 138.4 meV, isolated 1.657, full 1.129
a 8 nm, b 2.0 nm: miniband 71.0 meV, isolated 1.342, full 1.181
a 8 nm, b 3.0 nm: miniband 36.6 meV, isolated 1.109, full 1.075
a 8 nm, b 5.0 nm: miniband 9.8 meV, isolated 0.794, full 0.798
Best full gain in scan: 1.557 at a 4.0, b 4.0 nm
Packed estimate at that a: 8.389
Miniband width there: 104.7 meV
Participation area: 58.37 nm2
Short-range: packed hard-wall gain 1.3281
Short-range: array gain 1.036
Short-range: wire/bulk mfp at eps=1: 0.407
Bulk power factor: 0.814 mW/(m K2)
Array power factor: 0.646 mW/(m K2)
Array lattice conductivity: 3.757 W/(m K)
ZT bulk: 0.0475
ZT packed wires, no barriers: 0.1002
ZT array, conducting barriers: 0.0510
ZT array, barriers without heat flow: 0.1002
ZT array, short-range scattering: 0.0648
Ground level 145.8 meV, next 227.6 meV up
Miniband with barrier mass 0.075: 3.21 meV
Level shift for 0.3 nm wider wire: 8.35 meV
Bulk P factor from nonparabolicity: 1.165
Minority/majority conductance, bulk: 1.8e-12
\end{verbatim}
